# Mean Time from Pole to Equator for an Axial Macrospin under Spin Torque

## 1. The result

A rigid magnetic moment points along the unit vector $m$, with $z=m_z$ and anisotropy energy $-Uz^2$. A spin torque drives it from the pole $z=1$ towards $z=-1$. Let $\Delta=U/k_BT$, and let $i=I/I_c$ be the current divided by the value at which the pole loses stability. The mean time until $z$ first reaches zero is $T=\tau_0\Theta$, with

$$\Theta=2\Delta\int_0^1\!\frac{dz}{1-z^2}\int_z^1\!dy\;e^{\Delta[(y-i)^2-(z-i)^2]}\qquad(1)$$

or, as a smooth integral over the unit square,

$$\Theta=2\Delta\int_0^1\!\frac{dz}{1+z}\int_0^1\!dt\;e^{\Delta(1-z)t\,[2z-2i+(1-z)t]}.\qquad(2)$$

The time unit is $\tau_0=(1+\alpha^2)/(\alpha\gamma B_K)$, where $\alpha$ is the Gilbert damping, $\gamma>0$ the gyromagnetic ratio and $B_K$ the anisotropy field. Within the model, both forms hold for every real $i$.

The model assumes exact axial symmetry, a constant current, an angle-independent torque efficiency, classical white thermal noise unchanged by the current, and a start at the pole itself. Reaching the equator is not the same as completing the reversal; section 6 returns to this.

## 2. The motion of $z$ without noise

The algebra uses atomic units, $\hbar=e=m_e=1$. The moment $\mu$ belongs to an angular momentum of size $S=\mu/\gamma$, which for electrons points opposite to $m$, and $U=\mu B_K/2$. The energy $-Uz^2$ gives the field $B=B_Kz\,\hat z$.

A current $I$ brings in $I$ electrons per unit time, each carrying on average a usable angular momentum of size $\eta/2$, with its magnetic moment along $p$. The layer absorbs the part perpendicular to $m$. This defines the efficiency $\eta$. The torque rate is therefore $s=\eta I/(2S)$, and it pulls $m$ towards $p=-\hat z$. The Gilbert equation is

$$\dot m=N+\alpha\,m\times\dot m,\qquad N=-\gamma\,m\times B+s\,[p-m(m\cdot p)].$$

To solve for $\dot m$, take the cross product with $m$. Since $m\cdot\dot m=0$, we have $m\times(m\times\dot m)=-\dot m$, so $m\times\dot m=m\times N-\alpha\dot m$. Substitution gives

$$\dot m=\frac{N+\alpha\,m\times N}{1+\alpha^2}.$$

Now take the $z$ component. The vector $m\times B$ has none, because $B$ lies along $z$. The torque gives $N_z=s(-1+z^2)$. In $m\times N$ the torque contributes $s\,m\times p$, again without a $z$ component, and the field contributes

$$-\gamma[m\times(m\times B)]_z=-\gamma[z(m\cdot B)-B_z]=\gamma B_Kz(1-z^2).$$

Hence

$$\dot z=\frac{(1-z^2)(\alpha\gamma B_Kz-s)}{1+\alpha^2}=\frac{(1-z^2)(z-i)}{\tau_0},\qquad i=\frac{s}{\alpha\gamma B_K}.$$

The azimuth has dropped out. Near the pole put $x=1-z$; then $\dot x\simeq2(i-1)x/\tau_0$, which grows when $i>1$. The threshold is thus $i=1$. With $\gamma B_K=2U/S$, the condition $\eta I_c/(2S)=2\alpha U/S$ gives

$$I_c=\frac{4\alpha U}{\eta}.$$

An additional axial field $B_z$ replaces $B_Kz$ by $B_Kz+B_z$, and so replaces $i$ by $i-B_z/B_K$. Formula (1) covers that case too.

## 3. Thermal noise

Add a random field $b$ with $\langle b_j(t)b_k(t')\rangle=2\sigma\delta_{jk}\delta(t-t')$. It is the limit of a field with short memory, so the stochastic equation is read in the Stratonovich sense. The noise velocity is $\gamma/(1+\alpha^2)$ times $\sum_kb_kv_k$, where

$$v_k=-m\times e_k-\alpha\,m\times(m\times e_k).$$

In the equation for averages, noise then contributes the operator $\sigma\gamma^2(1+\alpha^2)^{-2}\sum_k(v_k\cdot\nabla)^2$. Acting on a function $f(z)$, this needs the components

$$v_{xz}=y-\alpha xz,\quad v_{yz}=-x-\alpha yz,\quad v_{zz}=\alpha(1-z^2).$$

(In this section $x,y$ are components of $m$.) The coefficient of $f''$ is the sum of their squares. The cross terms $\mp2\alpha xyz$ cancel, leaving

$$(x^2+y^2)(1+\alpha^2z^2)+\alpha^2(1-z^2)^2=(1+\alpha^2)(1-z^2).$$

The coefficient of $f'$ is $\sum_kv_k\cdot\nabla v_{kz}$. Its three parts are

$$\begin{aligned}k=x:&\quad-(1+\alpha^2)z+2\alpha^2x^2z-2\alpha xy,\\k=y:&\quad-(1+\alpha^2)z+2\alpha^2y^2z+2\alpha xy,\\k=z:&\quad-2\alpha^2z(1-z^2).\end{aligned}$$

Because $x^2+y^2=1-z^2$, they add to $-2(1+\alpha^2)z$. The noise operator is therefore

$$D\frac{d}{dz}\Big[(1-z^2)\frac{df}{dz}\Big],\qquad D=\frac{\sigma\gamma^2}{1+\alpha^2},$$

which is diffusion on the sphere.

Equilibrium fixes $D$. Equal intervals of $z$ cover equal solid angles, so at $I=0$ the density in $z$ must be $P\propto e^{\Delta z^2}$. Its probability flux must vanish:

$$(1-z^2)\Big[\frac{z}{\tau_0}P-DP'\Big]=0\;\Rightarrow\;\frac{z}{D\tau_0}=2\Delta z\;\Rightarrow\;D\tau_0=\frac1{2\Delta}.$$

This corresponds to $\sigma=\alpha k_BT/(\gamma\mu)$.

## 4. The backward equation and its solution

Let $\Theta(z)$ be the mean first-passage time from $z$, in units of $\tau_0$. During a short time $d\tau$ the clock advances by $d\tau$ and the walker moves to $z+dz$, so $\Theta(z)=d\tau+\langle\Theta(z+dz)\rangle$. Drift and diffusion then give

$$(1-z^2)(z-i)\Theta'+\frac1{2\Delta}\big[(1-z^2)\Theta'\big]'=-1,\qquad\Theta(0)=0.$$

Multiply by $w(z)=e^{\Delta(z-i)^2}$. Since $w'=2\Delta(z-i)w$, the left side becomes one derivative:

$$\frac1{2\Delta}\big[(1-z^2)\,w\,\Theta'\big]'=-w.$$

Integrate from $z$ to 1. The bracket vanishes at $z=1$: a nonzero value $C$ there would mean $\Theta'\simeq C/[(1-z^2)w]$ and a logarithmically infinite time at the pole. An infinite mean is excluded, since noise moves the spin off the pole at once. Thus

$$(1-z^2)\,w(z)\,\Theta'(z)=2\Delta\int_z^1w(y)\,dy.$$

Dividing by $(1-z^2)w$ and integrating from 0 to 1 yields (1).

For (2), set $y=z+(1-z)t$, so that $dy=(1-z)\,dt$. The factor $1-z$ cancels part of $1-z^2=(1-z)(1+z)$. The exponent follows from

$$(y-i)^2-(z-i)^2=(y-z)(y+z-2i)=(1-z)t\,[2z-2i+(1-z)t].$$

The integrand of (2) is bounded on the square and analytic in $i$. The mean time is therefore a smooth function of current, with no singularity at threshold. Differentiation with respect to $i$ multiplies the integrand by $-2\Delta(1-z)t\le0$, so $\Theta$ decreases strictly with current.

One simple limit is immediate. If $\Delta\to0$ and $\Delta i\to0$, the exponential becomes 1 and $T\to2\Delta\tau_0\ln2=\ln2/D$, the time of free diffusion from pole to equator.

## 5. Three regimes at large $\Delta$

**Below threshold, $0<i<1$.** On the domain $y\ge z$, the exponent in (1) is at most zero when $y\le i$ and at most $\Delta(1-i)^2$ when $y>i$. Its largest value occurs at $y=1$, $z=i$. Put $y=1-u$ and keep the linear term:

$$\int_z^1w\,dy\simeq e^{\Delta(1-i)^2}\int_0^\infty e^{-2\Delta(1-i)u}du=\frac{e^{\Delta(1-i)^2}}{2\Delta(1-i)}.$$

The outer integral is a Gaussian about $z=i$, equal to $\sqrt{\pi/\Delta}/(1-i^2)$. Therefore

$$\Theta\simeq\sqrt{\frac{\pi}{\Delta}}\;\frac{e^{\Delta(1-i)^2}}{(1-i)(1-i^2)}.\qquad(3)$$

This requires $\Delta(1-i)^2\gg1$ and $\Delta i^2\gg1$. At $i=0$ only half the Gaussian lies in the range, and the result is halved.

**At threshold, $i=1$.** Use $x=1-z$ and the Dawson function $F(v)=e^{-v^2}\int_0^ve^{q^2}dq$. Equation (1) becomes

$$\Theta=2\sqrt\Delta\int_0^1\frac{F(\sqrt\Delta x)}{x(2-x)}dx=\sqrt\Delta\int_0^1F(\sqrt\Delta x)\Big[\frac1x+\frac1{2-x}\Big]dx.$$

We also need $F(v)=\int_0^\infty e^{-t^2}\sin(2vt)\,dt$. Both expressions vanish at $v=0$ and satisfy $F'=1-2vF$, the second after one integration by parts. It follows that

$$\int_0^\infty\frac{F}{v}dv=\frac\pi2\int_0^\infty e^{-t^2}dt=\frac{\pi^{3/2}}4.$$

For large $v$, $F\simeq1/(2v)$. Cutting the integral off at $v=\sqrt\Delta$ removes $1/(2\sqrt\Delta)$, so the $1/x$ term gives $\pi^{3/2}\sqrt\Delta/4-1/2$.

In the other term write $1/(2-x)=\tfrac12+x/[2(2-x)]$. The second piece tends to $\tfrac14\int_0^1dx/(2-x)=\tfrac14\ln2$. The first is $\tfrac12\int_0^LF\,dv$ with $L=\sqrt\Delta$, where

$$\int_0^LF\,dv=\frac12\int_0^\infty e^{-t^2}\frac{1-\cos2Lt}{t}dt\simeq\frac12\Big[\ln2L+\frac{\gamma_E}2\Big].$$

To see this, start both integrals at a small $\epsilon$. The one without the cosine is $-\ln\epsilon-\gamma_E/2$. The one with it is $-\gamma_E-\ln(2L\epsilon)$ for large $L$. Here $\gamma_E=0.577$ is Euler's constant. Collecting terms,

$$\Theta\simeq\frac{\pi^{3/2}}4\sqrt\Delta+\frac{\ln\Delta}8+\frac{\ln2}2+\frac{\gamma_E}8-\frac12.\qquad(4)$$

**Above threshold, $i>1$.** With $q=y-z$ the exponent is $-2\Delta(i-z)q+\Delta q^2$. When $\Delta(i-1)^2\gg1$ the linear term cuts the integral off before the quadratic one matters, and the inner integral is $[1-e^{-2\Delta(i-z)(1-z)}]/[2\Delta(i-z)]$. The exponential counts only near the pole, where it is $e^{-\lambda x}$ with $\lambda=2\Delta c$ and $c=i-1$. Hence

$$\Theta\simeq\int_0^1\frac{1-e^{-\lambda x}}{x(2-x)(c+x)}dx.$$

Partial fractions give

$$\frac1{x(2-x)(c+x)}=\frac1{2c\,x}+\frac1{2(c+2)(2-x)}-\frac1{c(c+2)(c+x)}.$$

The first term uses $\int_0^1(1-e^{-\lambda x})dx/x\simeq\ln\lambda+\gamma_E$. In the others the exponential may be dropped. The result is

$$\Theta\simeq\frac{\ln[2\Delta(i-1)]+\gamma_E}{2(i-1)}+\frac{\ln2}{2(i+1)}-\frac{\ln[i/(i-1)]}{i^2-1}.\qquad(5)$$

So at large $\Delta$ the dependence on $\Delta$ changes from exponential to $\sqrt\Delta$ to logarithmic. Expressions (3) and (5) diverge at $i=1$; the integral does not. The divergence marks the failure of the approximations in a window $|i-1|\lesssim\Delta^{-1/2}$.

## 6. Spread of the times, and what the equator means

Let $M(z)$ be the mean squared passage time over $\tau_0^2$. Squaring $d\tau+\tau'$, with $\tau'$ the remaining time, and averaging shows that $M$ obeys the same backward equation with $-1$ replaced by $-2\Theta(z)$. The ratio of standard deviation to mean at the pole is $\sqrt{M-\Theta^2}/\Theta$.

Above threshold the spread can be estimated by hand. Near the pole the two transverse components of $m$ are Gaussian and grow at rate $c$, so at late times $x\propto E\,e^{2c\tau}$, with $E$ exponentially distributed and of mean 1. The time to reach a given $x$ contains $-\ln E/(2c)$. Its mean is $\gamma_E/(2c)$, which explains that term in (5), and its standard deviation is $\pi/(2c\sqrt6)$.

At $i=0$ the equator is the saddle. A spin arriving there falls to either side with equal probability, so for a high barrier the mean reversal time is $2T$. For $0<i<1$ the saddle is at $z=i$ and the equator lies beyond it; a return must climb an effective barrier $\Delta i^2$. For $i\ge1$ there is no barrier. For $-1<i<0$ the equator is reached before the saddle, and $T$ is then a poor measure of reversal.

## 7. Worked example

Take a disc-shaped free layer of a perpendicular magnetic tunnel junction, with rough typical values for CoFeB on MgO: diameter 30 nm, thickness 1.5 nm, magnetization $M_s=1000$ kA/m, $B_K=0.47$ T (shape included), $\alpha=0.01$, $\eta=0.6$ and 300 K.

The volume is $\pi(15)^2(1.5)=1060$ nm³. Then $U=M_sVB_K/2=1.555$ eV and, with $k_BT=0.02585$ eV, $\Delta=60.2$. In ordinary units the threshold current is

$$I_c=\frac{4e\alpha U}{\hbar\eta}=25.2\ \mu\text{A}.$$

The time unit is $\tau_0=1.21$ ns. Gauss–Legendre quadrature of (2), with 400 points in each direction, gives $\Theta$. A finite-volume solution of the second-moment equation gives the spread.

- $i=0.6$ (15.1 μA): $\Theta=15116$, $T=1.83\times10^4$ ns, relative spread 0.999.
- $i=1$ (25.2 μA): $\Theta=11.23$, $T=13.6$ ns, relative spread 0.49.
- $i=1.5$ (37.9 μA): $\Theta=4.04$, $T=4.9$ ns, or $2.0\times10^8$ atomic units, relative spread 0.29.

At $i=0.6$ the relative spread is that of an exponential law, for which it is 1. Formula (3) gives 13516, which is 11% below the integral. Most of this comes from the next order in $1/\Delta$. The dropped $u^2$ term adds a fraction $1/[2\Delta(1-i)^2]=0.052$, and the curvature of $1/(1-z^2)$ under the Gaussian adds $(2+6i^2)/[4\Delta(1-i^2)^2]=0.042$.

At threshold, (4) gives 11.23, equal to the integral at this precision. At $i=1.5$, (5) gives $4.674+0.139-0.879=3.93$, which is 2.5% low. The estimated standard deviation $\pi/\sqrt6=1.28$ compares with $0.288\times4.04=1.16$ from the finite-volume solution.

At zero current $T=1.9\times10^{16}$ s, or $6\times10^8$ years. This number depends exponentially on $U$, and for a real device it is an indication of scale at best.

## 8. How far a real junction departs from the model

The estimates below hold the current and the other parameters fixed, and quote ratios to the times above.

**Temperature.** At 358 K with $U$ unchanged, $\Delta=50.4$. The time falls to 0.24 of its value at $i=0.6$, but only to 0.96 at $i=1.5$. In a real film $U$ also falls on heating, which shortens the subthreshold time much further: if $B_K$ alone fell by 10% at the same current, the ratios would be about 0.02 at $i=0.6$ and 0.88 at $i=1.5$.

**Stray fields.** An axial field of 5 mT holding the spin at its pole lowers $i$ by 0.011. The time rises by a factor 1.59 at $i=0.6$ and 1.01 at $i=1.5$. A field in the plane breaks the axial symmetry. With $h=B_x/B_K$ the lowest energy at polar angle $\theta$ is $U(\sin^2\theta-2h\sin\theta)$, with minimum $-Uh^2$ and saddle $U(1-2h)$. The barrier is $U(1-h)^2$. For 5 mT this is $0.979\,U$, and the Boltzmann factor for escape at zero current grows 3.6 times. The escape rate itself need not grow by the same factor: the field also replaces the ring of saddle points by a single one, which changes the prefactor in a way that depends on the damping.

**Angle-dependent efficiency.** Multiply the torque by $1.3/(1+0.3z)$, which leaves the threshold at the pole unchanged. The backward equation, solved by finite volumes, then gives 0.31 of the former time at $i=0.6$ and 0.94 at $i=1.5$. Here the efficiency grows as the moment leaves the pole. If it falls instead, as with the factor $0.7/(1-0.3z)$, the time becomes longer: about 15 times at $i=0.6$ and 1.13 times at $i=1.5$. Which case applies depends on the switching direction.

**Starting angle.** Averaging $\Theta(z)$ over the equilibrium density on $0<z<1$ changes nothing visible at $i=0.6$, but reduces the time to 0.90 at $i=1.5$.

**Rigidity.** For a rough exchange stiffness $A=15$ pJ/m, the first non-uniform mode of a disc of radius $R$ with free edges has wave number $q=1.84/R$ and an additional field $2Aq^2/M_s$. Neglecting changes in the dipolar field, it becomes unstable at $i=1+2Aq^2/(M_sB_K)=1.96$. The model should not be trusted near or above this current, and non-uniform motion may also develop at lower current once $m$ has left the pole. At zero current, the uniform state at the equator can be the lowest saddle only if it is stable against this same mode, which requires $2Aq^2/M_s>B_K$. Here the ratio of the two sides is 0.96, so within this estimate the 30 nm disc sits near the border between uniform and non-uniform reversal. The neglected dipolar change is not small on this scale: the out-of-plane demagnetizing factor of this mode is about 0.82, against 0.88 for the uniform state, and this alone lowers the ratio to roughly 0.83, further on the non-uniform side. In larger discs a non-uniform path has a barrier below $U$. A fully formed domain wall across the diameter would cost about $4\sqrt{AM_sB_K/2}$ per area, here 2.1 eV, but so small a disc hardly has room for one. At fixed $B_K$ the wall energy grows with the diameter and $U$ with its square. For a given film $B_K$ itself falls as the disc widens, because the demagnetizing field grows. With the demagnetizing factors of a uniformly magnetized cylinder it goes here from 0.47 T at 30 nm to about 0.37 T at 60 nm and 0.24 T for the extended film, so $U$ rises more slowly than the square. As long as the film stays perpendicular, $U$ still outgrows the wall energy, and in large discs the rigid model overestimates the barrier.

**Electrical load.** With a rough resistance–area product of 5 Ω μm² and a 1 nm oxide, $i=1.5$ needs 0.27 V and an oxide field of 2.7 MV/cm, below a rough breakdown field of 10 MV/cm. Treating the disc of radius $R$ as a heat source at uniform temperature between two half-spaces of conductivity $\kappa=10$ W/(m K), also rough, gives a rise of power$/(8\kappa R)=8$ K.

**Quantum effects.** Here $S=5.7\times10^4\hbar$. If each electron also delivers an independent random $\pm\hbar/2$ along each of the two transverse axes, the added diffusion coefficient is $I\hbar^2/(8eS^2)$, about $10^{-3}$ of the thermal value $\alpha k_BT/S$ at $i=1.5$. The precession quantum $\hbar\gamma B_K$ is $2\times10^{-3}k_BT$. Classical thermal noise is adequate for this example.

Below threshold, small changes of the barrier are exponentiated: at $i=0.6$ the rise to 358 K at fixed $U$, the axial field and the angle-dependent efficiency considered here shorten or lengthen the time by factors between 1.6 and about 15. At $i=1.5$ the effects computed here as time ratios change it by about 13% or less. The loss of rigidity remains open, and effects left out here, such as a dependence of the anisotropy on voltage, need their own estimate.
